# Maximum Middle-State Fraction of a Two-Electron Defect and Its Negative-U Suppression

A charge-neutrality calculation for a semiconductor with two-electron defects begins with a decision: must the singly occupied state be kept, or may each defect be treated as either empty or doubly occupied? The answer depends on how large the singly occupied fraction can become at the working temperature, wherever the Fermi level lies. The theorem below gives that largest fraction in terms of one energy, $U$. The same number limits the density of defects that carry an unpaired spin.

## Assumptions and notation

A defect holds $n=0$, $1$ or $2$ electrons in one orbital. The empty state is single. One electron has two spin directions, and two electrons in the same orbital form one spin-paired state. The degeneracies are therefore $1,2,1$. The energies are

$$E_0=0,\qquad E_1=\varepsilon,\qquad E_2=2\varepsilon+U ,$$

so that $U=E_0+E_2-2E_1$. Each $E_n$ is taken after the lattice has relaxed around that charge state, which allows $U$ to be negative.

The defects are independent of one another, no other charge state matters, there is no magnetic field, and the defects are in equilibrium with a reservoir of electrons at Fermi level $\mu$ and temperature $T$. Energies are measured from the conduction-band edge, so levels in the gap are negative. The fraction of defects with $n$ electrons is $f_n$. Three abbreviations are used:

$$\mu^*=\varepsilon+\frac U2,\qquad y=\frac{\mu-\mu^*}{kT},\qquad a=e^{-U/2kT}.$$

## Lemma 1: the populations

**Lemma 1.** Under these assumptions

$$f_1=\frac{1}{1+a\cosh y},\qquad \frac{f_2}{f_0}=e^{2y}.$$

**Proof.** A state with $n$ electrons has the weight $e^{-(E_n-n\mu)/kT}$. With $x=e^{(\mu-\varepsilon)/kT}$ the three total weights are

$$1,\qquad 2x,\qquad x^2e^{-U/kT}.$$

Since $\mu-\varepsilon=(\mu-\mu^*)+U/2$, we have $x=e^{y}e^{U/2kT}=e^y/a$. Also $e^{-U/kT}=a^2$, so the third weight is $(e^{2y}/a^2)\,a^2=e^{2y}$. The weights become $1$, $2e^y/a$ and $e^{2y}$, which gives the stated ratio $f_2/f_0$. For the middle state, divide numerator and denominator by $e^y$:

$$f_1=\frac{2e^y/a}{1+2e^y/a+e^{2y}}=\frac{2/a}{e^{-y}+e^{y}+2/a}=\frac{2/a}{2\cosh y+2/a}.$$

Multiplying both by $a/2$ completes the proof. $\square$

## The theorem

**Theorem.** At fixed $T$ and $U$, the largest middle-state fraction over all $\mu$ is

$$f_1^{\max}=\frac{1}{1+e^{-U/2kT}},$$

and it is reached at $\mu=\mu^*$ and at no other Fermi level.

**Proof.** In Lemma 1, $a>0$ and $\cosh y\ge1$, with equality at $y=0$ alone. The denominator is therefore smallest at $y=0$, where it equals $1+a$. $\square$

**Second proof, without the Fermi level.** From the weights in $x$,

$$\frac{f_1^2}{f_0f_2}=\frac{(2x)^2}{x^2e^{-U/kT}}=4e^{U/kT}=\frac{4}{a^2}. \tag{1}$$

Hence $2\sqrt{f_0f_2}=af_1$. Because $(\sqrt{f_0}-\sqrt{f_2})^2\ge0$,

$$1-f_1=f_0+f_2\ge2\sqrt{f_0f_2}=af_1 ,$$

so $f_1\le1/(1+a)$, with equality when $f_0=f_2$. At the maximum the mean electron number is then $\langle n\rangle=f_1+2f_2=f_0+f_1+f_2=1$.

**Limits.** For $U=0$ the maximum is $1/2$: two of the four states are singly occupied, and at $\mu^*$ all four have equal weight. For $U\gg2kT$ it approaches $1$. For negative $U$,

$$f_1^{\max}=\frac{1}{1+e^{|U|/2kT}}=\frac{e^{-|U|/2kT}}{1+e^{-|U|/2kT}},$$

which tends to $e^{-|U|/2kT}$ when $|U|\gg2kT$. The values for opposite signs of $U$ add to one, because $1/(1+a)+1/(1+1/a)=1$.

**Why half of $|U|$ appears.** Take one empty and one doubly occupied defect and move an electron between them. The energy cost is $2E_1-E_0-E_2=-U=|U|$, and two singly occupied defects result. Equation (1) is the equilibrium law of this reaction. It fixes the ratio $f_1^2/(f_0f_2)$. At the maximum, with $|U|\gg2kT$, both $f_0$ and $f_2$ are close to $1/2$, so $f_1^2$ is proportional to $e^{-|U|/kT}$ and the square root halves the exponent. At a fixed Fermi level away from $\mu^*$ the exponent is different.

The apparent activation energy follows from $\ln f_1^{\max}=-\ln(1+e^{\beta|U|/2})$ with $\beta=1/kT$:

$$-\frac{d\ln f_1^{\max}}{d\beta}=\frac{|U|}{2}\,\frac{e^{\beta|U|/2}}{1+e^{\beta|U|/2}}=\frac{|U|}{2}\left(1-f_1^{\max}\right).$$

It approaches $|U|/2$ at low temperature.

**The opening decision.** Lemma 1 gives $(f_2-f_0)/(f_2+f_0)=\tanh y$, so

$$\langle n\rangle-1=f_2-f_0=(1-f_1)\tanh y .$$

Without the middle state the right side would be $\tanh y$. At a given $\mu$, dropping that state thus changes the mean electron number per defect by $f_1|\tanh y|$, which is less than $f_1^{\max}$. For a defect density $N_T$, the charge density at that $\mu$ changes by less than $N_Tf_1^{\max}$ elementary charges. The two-state treatment is permitted in the charge balance when this amount is negligible beside the charge densities that must be resolved. If the donors nearly fill the defects, these include the small difference between $2N_T$ and the density of ionized donors. A small $f_1^{\max}$ alone is not enough: with very few electrons per defect, $f_1/f_2=2e^{(\varepsilon+U-\mu)/kT}$ becomes large as $\mu$ falls, and most of the bound electrons are then unpaired. The two-state treatment is never permitted in a calculation of the defects' own spin density, which comes entirely from $f_1$.

## Corollaries: width and order of the states

**Corollary 1.** The peak of $f_1$ against $\mu$ has the full width at half maximum

$$w=2kT\,\mathrm{arcosh}\left(2+e^{U/2kT}\right).$$

**Proof.** Half the maximum requires $1+a\cosh y=2(1+a)$, or $\cosh y=2+1/a$. The two solutions are $\pm\mathrm{arcosh}(2+1/a)$, and $1/a=e^{U/2kT}$. $\square$

For strongly negative $U$ the width tends to $2kT\,\mathrm{arcosh}\,2=2.634\,kT$, whatever the value of $U$. For strongly positive $U$, $\mathrm{arcosh}\,z\approx\ln 2z$ gives $w\approx U+2kT\ln2$, a plateau between two separate charge transitions.

**Corollary 2.** There is a Fermi level at which the middle state is the most populated of the three if and only if $U>-2kT\ln2$.

**Proof.** The condition $f_1>f_0$ means $2x>1$, or $\mu>\varepsilon-kT\ln2$. The condition $f_1>f_2$ means $2>xe^{-U/kT}$, or $\mu<\varepsilon+U+kT\ln2$. Both hold on an interval of length $U+2kT\ln2$, which must be positive. $\square$

At 300 K the threshold is $-0.036$ eV. A weakly negative $U$ is therefore compatible with a leading middle state, because its spin degeneracy compensates for the energy. At the threshold $a=2$, and the maximum fraction is $1/3$.

## Proposition: the fraction at fixed filling

In a sample, $\mu$ is set by charge neutrality. It is then useful to know $f_1$ at a given mean electron number.

**Proposition.** With $d=1-\langle n\rangle$,

$$f_1=\frac{1-d^2}{1+\sqrt{d^2+a^2(1-d^2)}} .$$

**Proof.** Normalization gives $d=f_0+f_1+f_2-f_1-2f_2=f_0-f_2$. By (1),

$$(f_0+f_2)^2-(f_0-f_2)^2=4f_0f_2=a^2f_1^2 .$$

Inserting $f_0+f_2=1-f_1$ gives $(1-f_1)^2-d^2=a^2f_1^2$, or

$$(1-a^2)f_1^2-2f_1+(1-d^2)=0 .$$

For $a\ne1$ the roots are $(1\pm s)/(1-a^2)$, where $s\ge0$ and $s^2=1-(1-a^2)(1-d^2)=d^2+a^2(1-d^2)$. The upper sign gives a value above $1$ for $a<1$ and a negative value for $a>1$, so the lower sign holds. Since $(1-s)(1+s)=(1-a^2)(1-d^2)$, that root equals $(1-d^2)/(1+s)$. For $a=1$ the equation is linear and gives the same expression. $\square$

When $a\sqrt{1-d^2}\gg1$ and $|d|$ is not close to $1$, $f_1\approx\sqrt{1-d^2}/a$. The suppressed fraction then varies slowly with filling, although it varies steeply with $\mu$.

## Remarks on the energies and degeneracies

**A lattice origin of negative $U$.** Let the electron number couple linearly to one vibrational mode with quantum $\hbar\omega$ and ladder operator $b$:

$$H_n=n\varepsilon_b+U_0\delta_{n,2}+\hbar\omega\,b^\dagger b-ng(b+b^\dagger).$$

Here $\varepsilon_b$ is the unrelaxed level, $U_0$ the electronic repulsion and $g$ the coupling energy. With $B=b-ng/\hbar\omega$, the last two terms equal $\hbar\omega B^\dagger B-n^2R$, where $R=g^2/\hbar\omega$. The lowest energies are $E_0=0$, $E_1=\varepsilon_b-R$ and $E_2=2\varepsilon_b+U_0-4R$, so

$$U=E_0+E_2-2E_1=U_0-2R .$$

The relaxation energy grows as $n^2$, so pairing gains $2R$. In this model $U$ is negative when $2R>U_0$. For example, $U_0=0.150$ eV and $R=0.175$ eV give $U=-0.200$ eV. These two inputs are chosen to illustrate the balance and are not calculated for a particular defect. The excitation ladder $\hbar\omega B^\dagger B$ is the same for each $n$, so its thermal sum cancels from the fractions and the theorem holds unchanged.

**General degeneracies and vibrations.** Let state $n$ have electronic degeneracy $g_n$ and free energy $F_n$, which includes its vibrations. With $W_n=g_ne^{-F_n/kT}$ and $\lambda=e^{\mu/kT}$,

$$\frac1{f_1}=1+\frac{W_0}{W_1\lambda}+\frac{W_2\lambda}{W_1}\ge1+\frac{2\sqrt{W_0W_2}}{W_1},$$

again because a sum of two positive numbers is at least twice the root of their product. Therefore

$$f_1^{\max}=\left[1+\frac{2\sqrt{g_0g_2}}{g_1}\,e^{-(F_0+F_2-2F_1)/2kT}\right]^{-1}. \tag{2}$$

For degeneracies $1,2,1$ the prefactor is $1$. A constant entropy difference $\Delta S=S_0+S_2-2S_1$ replaces $U$ by $U-T\Delta S$.

## Worked example: a defect in 4H-SiC

The parameters resemble the carbon vacancy in n-type 4H-SiC, with charge states $0$, $-$ and $2-$ for $n=0,1,2$. Rough typical values are $U=-0.20$ eV and $\mu^*=-0.60$ eV. Then $\varepsilon=\mu^*-U/2=-0.50$ eV, and the transition from one to two electrons lies at $\varepsilon+U=-0.70$ eV. The second electron is bound more deeply than the first, which is the mark of negative $U$.

At 300 K, $kT=0.02585$ eV, so $|U|/2kT=0.20/(2\times0.02585)=3.868$ and

$$f_1^{\max}=\frac{e^{-3.868}}{1+e^{-3.868}}=\frac{0.0209}{1.0209}=0.0205 .$$

At most about 2% of the defects are singly occupied. With $U=+0.20$ eV at the same temperature the maximum would be 0.980. For $U=-0.20$ eV it is 0.0030 at 200 K and 0.126 at 600 K. The simple exponential gives 0.145 at 600 K, about 14% above the full result, because $|U|/2kT$ is then only 1.93. At 300 K the peak is 0.069 eV wide and the apparent activation energy is 0.098 eV.

**A compensated layer.** Let the donor density $N_D$ and defect density $N_T$ both be $10^{15}$ cm$^{-3}$. Holes are neglected because the gap is wide. Neutrality requires

$$n_c+N_T(f_1+2f_2)=N_D^+,\qquad n_c=N_ce^{\mu/kT},$$

where $n_c$ is the free-electron density and $N_D^+$ the ionized donor density. The donor level is set at $-0.10$ eV, with spin degeneracy 2 for the neutral donor. The band density is $N_c=2M(2\pi mkT/h^2)^{3/2}$ with $M=3$ valleys. The rough masses 0.33, 0.58 and 0.31 electron masses have the geometric mean $m=0.39$, which accounts for their anisotropy. This gives $N_c=1.83\times10^{19}$ cm$^{-3}$ at 300 K.

Solving the neutrality equation by a bracketed root search gives $\mu=-0.600$ eV and $n_c=1.5\times10^9$ cm$^{-3}$ at 300 K. Nearly every donor electron sits on a defect, so $\langle n\rangle\approx1$ and $f_1=0.0205$: the sample reaches the bound to the digits shown. Those electrons are mostly in pairs, with 49% of the defects empty and 49% doubly occupied. If the donor density is halved, $d\approx0.5$ and $f_1$ falls only to 0.0177, close to the factor $\sqrt{1-0.5^2}=0.87$ from the proposition.

At 600 K the same layer has $n_c=3.2\times10^{14}$ cm$^{-3}$. These electrons have left the defects, so $\langle n\rangle=0.68$ and $d=0.32$. The middle fraction is 0.119, about 6% below the bound of 0.126. These values count only the lowest conduction minimum. The second one lies roughly 0.12 eV higher; with an equal mass it would raise $N_c$ by about 10% at 600 K, $n_c$ to $3.4\times10^{14}$ cm$^{-3}$, and lower the middle fraction by about 0.001. They also hold the defect levels at a fixed distance from the band edge. If heating moved $\mu^*$ 0.05 eV closer to the edge at unchanged $U$, $n_c$ would be $5.8\times10^{14}$ cm$^{-3}$ and the middle fraction 0.100; the bound would not change.

**An ordinary layer.** With $10^{15}$ donors and $10^{13}$ defects per cm$^3$ at 300 K, neutrality gives $\mu=-0.2544$ eV, far above $\mu^*$. For $y\gg1$, $\cosh y\approx e^y/2$, so Lemma 1 gives

$$f_1\approx2\exp\left[-\frac{|U|/2+\mu-\mu^*}{kT}\right]=2\exp\left[-\frac{0.100+0.3456}{0.02585}\right]\approx6.5\times10^{-8}.$$

Nearly all defects are doubly occupied. The theorem's 2% is an upper bound and must not be used as the value for this layer.

## Comparison with the real case

The defect density of the compensated layer is high for as-grown material and is meant to represent irradiated material. The vacancy occupies inequivalent lattice sites, and one $U$ cannot describe them all. The bound is sensitive to this: at 300 K it is 0.052 for $U=-0.15$ eV and 0.008 for $U=-0.25$ eV.

Equivalent orientations of a distorted defect also matter. By (2), three orientations in the middle state alone (degeneracies $1,6,1$) raise the 300 K bound to 0.059. Three in each outer state alone ($3,2,3$) lower it to 0.007. Equal orientation numbers in all states cancel. An assumed entropy difference $\Delta S$ of $+k$ or $-k$ changes the bound to 0.013 or 0.033.

Two further omissions, the interaction between charges and a positive charge state, are estimated to be smaller for these numbers. Charges $2e$ and $e$ at 100 nm, the mean spacing at $10^{15}$ cm$^{-3}$, interact with about 3 meV for a relative permittivity of 9.7. This is well below $kT$, though it estimates one pair and not the full random potential. A uniform local potential adds a term linear in $n$ to $E_n$; it moves $\mu^*$ but leaves $U$ and the bound unchanged. A positive charge state with a level near $-1.5$ eV and degeneracy 2 has a population of about $2\times10^{-7}$ relative to the middle state at $\mu^*$ and 600 K.

**Failure of equilibrium on cooling.** Let a singly occupied defect capture electrons at the rate $cn_c$, and let a doubly occupied one emit at the rate $e_2$. Equilibrium requires $e_2f_2=cn_cf_1$. The weights give $f_1/f_2=2e^{(\varepsilon+U-\mu)/kT}$, and with $n_c=N_ce^{\mu/kT}$ the Fermi level cancels:

$$e_2=2cN_ce^{(\varepsilon+U)/kT}.$$

Take $c=\sigma v$ with an assumed constant cross section $\sigma=10^{-15}$ cm$^2$ and the thermal speed $v=\sqrt{3kT/m}$. The emission time $1/e_2$ is then about 0.8 s at 300 K, one hour at 233 K and $1.4\times10^6$ s, more than two weeks, at 200 K. This is the time for a doubly occupied defect to lose an electron. An excess of singly occupied defects disappears faster, because such a defect has two ways to change. It can capture a second electron, at the rate $cn_c=e_2f_2/f_1$ for the equilibrium electron density. At $\mu^*$ and 200 K, $f_2/f_1\approx170$, so this takes about 2.4 hours. It can also emit its own electron from the shallower level at $\varepsilon$. If an empty defect captures with the same coefficient $c$, equilibrium requires the emission rate $e_1=cn_cf_0/f_1=\tfrac12cN_ce^{\varepsilon/kT}$, and $1/e_1$ is only about 50 s at 200 K.

With the Fermi level held at $\mu^*$, the excess therefore decays in about a minute. In a closed layer the emitted electrons have nowhere to go but back to the defects, and the excess lasts longer: after a sudden drop from 300 K to 200 K in the compensated layer it falls to $1/e$ in roughly a quarter of an hour. This time assumes equal capture coefficients. A singly occupied defect is negatively charged here and repels electrons; if its coefficient alone is ten times smaller, the time grows to about two hours.

Slow cooling also leaves an excess, because the time the closed layer needs to remove a small deviation from equilibrium grows steeply as the temperature falls: about 5 s at 240 K, about 80 s at 220 K and more than half an hour at 200 K. With equal coefficients and a constant cooling rate from 300 K to 200 K, the layer ends with a middle fraction 1.37 times the equilibrium value if the cooling takes one hour, and 1.16 times if it takes five hours. The equilibrium value 0.0030 at 200 K does not bound the fraction in such a sample. The theorem likewise does not cover illuminated material or a depletion region under bias, where the defects do not share one Fermi level with the bands.
